# Why germanium's four L valleys share one confinement mass on (100)

## Question

I am working on electrons in a thin germanium film with a (100) surface. The conduction-band minima are the four L valleys, which are ellipsoids with their long axes along the ⟨111⟩ directions. I use the rough values $m_l=1.6$ along the axis and $m_t=0.08$ across it, in units of the free-electron mass.

The exercise says: "Rotate the inverse-mass tensor and show that all four valleys have the same confinement mass, near 0.12." I have three problems.

1. I rotated the mass tensor $\mathrm{diag}(m_t,m_t,m_l)$ instead, expecting it to make no difference, and read off its $zz$ element. I get 0.587, not 0.12.
2. The rotated tensor has off-diagonal elements whose signs differ from valley to valley. Why don't they make the valleys confine differently?
3. Is the equality a property of germanium or of this surface? And does the number mean anything in a real film between gate oxides?

## Answer

Your 0.587 is a correct tensor element, but it answers a different question. Confinement along $z$ needs the reciprocal of the $zz$ element of the *inverse*-mass tensor. For a tilted ellipsoid, inverting a tensor and then taking an element differs from taking the element and then inverting it.

### Setting up the rotation

Masses are dimensionless multiples of the electron mass $m_e$, and I write $A=\hbar^2/2m_e$. Wavevectors are measured from the valley minimum. In the valley's own frame, with the third axis along the ellipsoid,

$$
E=A\,\boldsymbol\kappa^{T}D\,\boldsymbol\kappa,\qquad
D=\mathrm{diag}\left(\frac1{m_t},\frac1{m_t},\frac1{m_l}\right).
$$

This assumes a parabolic band. Let the rotation $R$ take valley-frame components to crystal components, $\mathbf k=R\boldsymbol\kappa$. Since $R^{-1}=R^T$, we have $\boldsymbol\kappa=R^T\mathbf k$, and therefore

$$
E=A\,\mathbf k^TW\mathbf k,\qquad W=RDR^T .
$$

The valley axes are

$$
\mathbf n=\frac{1}{\sqrt3}(s_1,s_2,1),\qquad s_1,s_2=\pm1 .
$$

Four sign choices are enough, because $\mathbf n$ and $-\mathbf n$ describe the same valley. To turn $\hat{\mathbf z}$ into $\mathbf n$, tilt by $\theta$ about $y$, then turn by $\phi$ about $z$:

$$
R=\begin{pmatrix}
\cos\phi\cos\theta&-\sin\phi&\cos\phi\sin\theta\\
\sin\phi\cos\theta&\cos\phi&\sin\phi\sin\theta\\
-\sin\theta&0&\cos\theta
\end{pmatrix}.
$$

The third column is the image of $\hat{\mathbf z}$. It equals $\mathbf n$ when $\cos\theta=1/\sqrt3$, $\sin\theta=\sqrt{2/3}$, $\cos\phi=s_1/\sqrt2$ and $\sin\phi=s_2/\sqrt2$.

### The zz element

The element $W_{zz}$ uses only the third row of $R$:

$$
W_{zz}=\frac{(-\sin\theta)^2}{m_t}+\frac{0^2}{m_t}+\frac{\cos^2\theta}{m_l}
=\frac{2}{3m_t}+\frac{1}{3m_l}.
$$

The angle $\phi$, which is all that distinguishes the four valleys, has dropped out. Over a common denominator,

$$
W_{zz}=\frac{2m_l+m_t}{3m_lm_t},\qquad
m_z\equiv\frac1{W_{zz}}=\frac{3m_lm_t}{m_t+2m_l}.
$$

With your values,

$$
W_{zz}=\frac{0.625+2(12.5)}{3}=8.542,\qquad m_z=0.117 .
$$

To see where the signs went, split $D$ into an isotropic part and a part along the axis:

$$
D=\frac{I}{m_t}+\delta\,\hat{\mathbf z}\hat{\mathbf z}^T,\qquad
\delta=\frac1{m_l}-\frac1{m_t}.
$$

Because $RIR^T=I$ and $R\hat{\mathbf z}=\mathbf n$,

$$
W=\frac{I}{m_t}+\delta\,\mathbf n\mathbf n^T .
$$

The diagonal elements contain squares of the components of $\mathbf n$, which are all $1/3$. The off-diagonal ones contain products: $W_{xy}=\delta s_1s_2/3$, $W_{xz}=\delta s_1/3$ and $W_{yz}=\delta s_2/3$. Here $\delta/3=-3.958$, so these elements are large as well as valley-dependent. Your second question is therefore a serious one.

### Why the cross terms do not change the confinement

Let the confining potential $V(z)$ depend on $z$ alone. The in-plane wavevector $\mathbf k_\parallel=(k_x,k_y)$ is then conserved, while $k_z$ becomes the operator $q=-i\,d/dz$. Define

$$
b=W_{xz}k_x+W_{yz}k_y .
$$

The Hamiltonian is

$$
H=A\left[W_{zz}q^2+2bq+\sum_{i,j=x,y}W_{ij}k_ik_j\right]+V(z).
$$

Since $b$ is a number, it commutes with $q$, and we can complete the square:

$$
W_{zz}q^2+2bq=W_{zz}\left(q+\frac b{W_{zz}}\right)^2-\frac{b^2}{W_{zz}} .
$$

Now write $\psi(z)=e^{-ibz/W_{zz}}\varphi(z)$. Differentiating the phase gives $-b/W_{zz}$, which cancels the shift:

$$
\left(q+\frac b{W_{zz}}\right)\psi=e^{-ibz/W_{zz}}\,q\varphi .
$$

Applying the bracket twice leaves

$$
-\frac{A}{m_z}\varphi''+V(z)\varphi=
\left[E-A\sum_{i,j}K_{ij}k_ik_j\right]\varphi,
\qquad
K_{ij}=W_{ij}-\frac{W_{iz}W_{jz}}{W_{zz}} .
$$

This is a one-dimensional Schrödinger equation with mass $m_z$. At a hard wall $\psi=0$ implies $\varphi=0$, so the phase does not disturb the boundary condition. The cross terms change the phase of the wavefunction and the motion *along* the film, but not the confinement energies.

### What your 0.587 means

The mass tensor is

$$
M=W^{-1}=m_tI+(m_l-m_t)\mathbf n\mathbf n^T,
\qquad M_{zz}=\frac{m_l+2m_t}{3}=0.587 .
$$

In semiclassical motion $\mathbf F=m_eM\mathbf a$. If the *acceleration* is forced to lie along $z$, then $F_z=m_eM_{zz}a_z$, and sideways forces are generally needed to keep it there. If instead the *force* lies along $z$, then $a_z=W_{zz}F_z/m_e$. A potential $V(z)$ exerts a force along $z$ and conserves $\mathbf k_\parallel$, so the second case is ours.

### Motion along the film

Take in-plane unit vectors along and across the projection of the valley axis:

$$
\mathbf e_h=\frac{(s_1,s_2)}{\sqrt2},\qquad
\mathbf e_t=\frac{(-s_2,s_1)}{\sqrt2}.
$$

The components of $\mathbf n$ along them are $n_h=\sqrt{2/3}$ and $n_t=0$. All cross terms involving $t$ therefore vanish, and $K_{tt}=1/m_t$. For the other direction,

$$
K_{hh}=\frac{W_{hh}W_{zz}-W_{hz}^2}{W_{zz}}
=\frac{\left(\frac1{m_t}+\frac{2\delta}3\right)\left(\frac1{m_t}+\frac\delta3\right)-\frac{2\delta^2}{9}}{W_{zz}} .
$$

The $\delta^2$ terms cancel. The numerator becomes

$$
\frac1{m_t}\left(\frac1{m_t}+\delta\right)=\frac1{m_tm_l},
$$

so

$$
K_{hh}=\frac{m_z}{m_lm_t}=\frac{3}{m_t+2m_l}.
$$

The in-plane masses are thus $m_t=0.08$ and $m_h=(m_t+2m_l)/3=1.093$. All four valleys have this same pair, but the heavy direction lies along one surface diagonal for two valleys and along the other diagonal for the other two.

### Is it germanium or the surface?

It takes both. Germanium supplies valleys along ⟨111⟩, and the surface supplies a normal that makes the same angle with all four. Valleys along the cube axes, for example, would not have equal masses on this surface. Keep the ⟨111⟩ valleys and vary the surface: for a general unit normal $\mathbf u$, the confinement mass is $1/(\mathbf u^TW\mathbf u)$, which depends on the valley through

$$
(\mathbf n\cdot\mathbf u)^2=\frac13+\frac23\left(s_1s_2u_xu_y+s_1u_xu_z+s_2u_yu_z\right).
$$

Over the four sign choices, $s_1s_2$, $s_1$ and $s_2$ each average to zero, and so does the product of any two different ones. Squaring the deviation from $1/3$ and summing gives

$$
\sum_{\text{valleys}}\left[(\mathbf n\cdot\mathbf u)^2-\frac13\right]^2
=\frac{16}{9}\left(u_x^2u_y^2+u_x^2u_z^2+u_y^2u_z^2\right).
$$

The average of $(\mathbf n\cdot\mathbf u)^2$ is $1/3$, so four equal values must all be $1/3$, and the right-hand side must vanish. That requires two components of $\mathbf u$ to be zero: the normal must be a cube axis. (If $m_l=m_t$, the valleys are spheres and every surface gives the same mass.)

Other surfaces split the valleys:

- On (110), two valleys have mass 0.080 and two have 0.218.
- On (111), one valley has mass 1.6 and three have 0.089.

The value near 0.12 also has a simple origin. For $m_l\gg m_t$ the formula tends to $3m_t/2$, which is 0.12 here. The long axis then contributes almost nothing to $W_{zz}$. Differentiating $\ln m_z$ makes this quantitative:

$$
\frac{\partial\ln m_z}{\partial\ln m_t}=1-\frac{m_t}{m_t+2m_l}=0.976,
\qquad
\frac{\partial\ln m_z}{\partial\ln m_l}=1-\frac{2m_l}{m_t+2m_l}=0.024 .
$$

A small percentage error in $m_t$ passes almost fully into $m_z$, whereas one in $m_l$ hardly matters.

### An 8 nm film

For hard walls a distance $d$ apart, $\varphi$ is a sine with $j$ half-waves, and

$$
E_j=\frac{A}{m_z}\left(\frac{\pi j}{d}\right)^2 .
$$

With $A=0.0381\ \mathrm{eV\,nm^2}$ and $d=8$ nm,

$$
E_1=\frac{0.0381}{0.1171}\left(\frac{\pi}{8}\right)^2=0.0502\ \mathrm{eV},
\qquad E_2=4E_1=0.201\ \mathrm{eV}.
$$

Your mass of 0.587 would have given $E_1=0.010$ eV, too low by a factor of five.

The cancellation of the cross terms can be tested at $k_x=0.2$, $k_y=0.1\ \mathrm{nm^{-1}}$. For valleys with $s_1s_2=+1$, the squared components along the heavy and light directions are $0.045$ and $0.005\ \mathrm{nm^{-2}}$, so

$$
E=0.0502+0.0381\left(\frac{0.045}{1.093}+\frac{0.005}{0.08}\right)=0.0541\ \mathrm{eV}.
$$

For the other two valleys the squared components are exchanged, giving 0.0718 eV. Direct diagonalization of the film Hamiltonian, with the terms linear in $q$ kept, gives the same two energies to the digits shown. The valleys differ at this $\mathbf k_\parallel$ because their in-plane ellipses are turned, not because their confinement differs.

### What changes between real oxides

Suppose the film lies between two 3 nm HfO₂ layers at 300 K and holds $n_s=10^{12}\ \mathrm{cm^{-2}}$ electrons, with equal gate fields on both sides. The remaining material parameters are also rough typical values.

**Wall penetration** is the larger of the two corrections to $E_1$ computed here; the other is nonparabolicity. Take a barrier $V_0=2$ eV and an oxide mass $m_{ox}=0.2$. At $\mathbf k_\parallel=0$ the ground state is a cosine inside, measured from the film centre, and a decaying exponential outside. Continuity of $\psi$ and of $\psi'/m$ gives

$$
\frac{k}{m_z}\tan\frac{kd}{2}=\frac{\kappa}{m_{ox}},\quad
k=\sqrt{\frac{m_zE}{A}},\quad
\kappa=\sqrt{\frac{m_{ox}(V_0-E)}{A}} .
$$

The solution is $E_1=0.039$ eV, 22% below the hard-wall value. This figure depends on the rough oxide inputs: oxide masses of 0.1 and 0.4 give 16% and 29%, and barriers of 3 and 1.5 eV give 18% and 25%. The mass $m_z$ has not changed. The cosine no longer has to vanish at the walls, so its half-wavelength $\pi/k$ grows from 8 to 9.05 nm; the matching condition, including the step in mass, sets by how much. With $\kappa=3.21\ \mathrm{nm^{-1}}$, the attenuation factor $e^{-2\kappa t}$ through $t=3$ nm of flat barrier is about $4\times10^{-9}$. This is not itself a leakage current.

**Nonparabolicity** can be estimated from $E(1+\alpha E)=E_{\text{parabolic}}$. With $\alpha=0.3\ \mathrm{eV^{-1}}$, it lowers the hard-wall $E_1$ by about 1.5%.

**Band bending** follows from Poisson's equation. With $x$ measured from the film centre, the hard-wall ground-state density is $(n_s/d)[1+\cos(2\pi x/d)]$. Integrating twice, with zero field at the centre, gives a centre-to-edge drop in electron potential energy of

$$
\Delta U=\frac{e^2n_sd}{\varepsilon}\left(\frac18+\frac1{2\pi^2}\right)=0.016\ \mathrm{eV},
$$

where $\varepsilon$ is the film permittivity, 16 times that of vacuum. Put into the hard-wall problem once, without self-consistency, this changes $E_2-E_1$ from 0.151 to 0.148 eV.

**Occupation** depends on the density-of-states mass $m_d=\sqrt{m_tm_h}=0.296$. This is the hard-wall value; with the finite walls the electron also samples the oxide mass, which lowers it slightly, to about 0.294 at 8 nm and by more in thinner films. Counting two spins and four valleys gives a density of states $g=2m_d/(\pi A)$ per subband. Filling one subband gives

$$
E_F-E_1=k_BT\ln\left(e^{n_s/(gk_BT)}-1\right)=-0.065\ \mathrm{eV}.
$$

The electrons are nondegenerate. With the finite-wall spacing of 0.118 eV, the second subband holds about 1% as many electrons as the first.

**Other valleys** lie higher in this film. With the same finite walls, the lowest Δ level is at 0.186 eV and the lowest Γ level at 0.217 eV above the bulk L edge, compared with 0.039 eV for L. The Δ level starts 0.18 eV above L, but its confinement mass is heavy, 0.95, so it rises more slowly as the film is thinned. In the hard-wall model the two levels meet when

$$
A\left(\frac\pi d\right)^2\left(\frac1{0.117}-\frac1{0.95}\right)=0.18\ \mathrm{eV},
$$

or $d\approx4$ nm. Wall penetration lowers the light-mass L level more than the Δ level, so with the finite walls used above the crossing moves down to about 2.7 nm (3.1 nm for an oxide mass of 0.1, 2.2 nm for 0.4). Both values rest on rough offsets and parabolic bands, but they warn against using an L-only model in films only a few nanometres thick.

### How far to trust this for a device

The masses and band offsets are rough typical values, and $10^{12}\ \mathrm{cm^{-2}}$ is a modest density for a transistor that is switched on. At $10^{13}\ \mathrm{cm^{-2}}$ the one-pass estimate of the bending would grow tenfold, to about 0.16 eV. That is comparable with the level spacing, so a self-consistent calculation would be needed. At the density used here, the film's edge field is 0.057 MV/cm, not far below a rough bulk breakdown field of 0.1 MV/cm. The associated drop of 0.016 eV is nevertheless far below the 0.66 eV gap, so this bending alone cannot drive tunnelling between the bands across the film. The oxide field, 0.045 MV/cm, is far below a rough breakdown value of 4 MV/cm. Drain fields are not included. Of the two corrections to $E_1$ computed here, wall penetration and nonparabolicity, the first is much the larger, at the 22% found above; the shift of $E_1$ itself by band bending was not computed. An interfacial layer between germanium and HfO₂ would change the wall-penetration correction.

One omission concerns the valleys themselves. The L points $(\pi/a)(1,1,1)$ and $(\pi/a)(-1,-1,1)$, with $a$ the cubic lattice constant, differ in the plane by $(2\pi/a)(1,1)$. This is a reciprocal vector of the surface lattice, whose translations are $(a/2)(1,\pm1)$. An atomically sharp interface can therefore mix these two valleys and split their levels. The effective-mass model leaves this out, and finding its size needs an atomistic calculation. The equal masses give four degenerate ladders of levels only while such coupling is negligible.

The numerical output below lists the inputs and most of the values used here.

## Numbers as computed

```
INPUTS (material values rough)
longitudinal mass: 1.6 m_e
transverse mass: 0.08 m_e
film width: 8 nm
each oxide thickness: 3 nm
sheet density: 1e+12 cm^-2
temperature: 300 K
film, oxide permittivity: 16, 20
oxide barrier, mass: 2 eV, 0.2 m_e
nonparabolicity: 0.3 1/eV
Delta offset, mass: 0.18 eV, 0.95 m_e
Gamma offset, mass: 0.14 eV, 0.04 m_e
germanium gap: 0.66 eV
TENSOR RESULTS
W_zz: 8.542 1/m_e
W_zx by valley: -3.958 3.958 3.958 -3.958 1/m_e
(100) masses: 0.1171 0.1171 0.1171 0.1171 m_e
(110) masses: 0.0800 0.0800 0.2182 0.2182 m_e
(111) masses: 0.0894 0.0894 0.0894 1.6000 m_e
wrong choice (W^-1)_zz: 0.5867 m_e
heavy in-plane mass: 1.093 m_e
density-of-states mass: 0.2957 m_e
log sensitivity to m_t: 0.9756
log sensitivity to m_l: 0.02439
FILM LEVELS
hbar^2/(2 m_e): 0.0381 eV nm^2
hard-wall E1: 0.05019 eV
hard-wall E2: 0.2007 eV
E1 from wrong mass: 0.01002 eV
test k_x, k_y: 0.2, 0.1 1/nm
E1(k), full H: 0.05414 0.07179 0.05414 0.07179 eV
E1(k), formula: 0.05414 0.07179 0.05414 0.07179 eV
NEGLECTED EFFECTS
finite-wall E1: 0.03919 eV
finite-wall change of E1: -21.9 %
finite-wall E2-E1: 0.1177 eV
nonparabolic hard-wall E1: 0.04945 eV
nonparabolic change of E1: -1.46 %
lowest Delta level above L edge: 0.186 eV
lowest Gamma level above L edge: 0.2169 eV
centre-to-edge potential drop: 0.0159 eV
hard-wall E2-E1, flat: 0.1506 eV
hard-wall E2-E1, bent: 0.1477 eV
thermal energy: 0.02585 eV
Fermi level minus E1: -0.0648 eV
second/first subband density: 0.011
film edge field: 0.0565 MV/cm
rough bulk film breakdown: 0.1 MV/cm
oxide field: 0.0452 MV/cm
rough oxide breakdown: 4 MV/cm
oxide decay constant: 3.21 1/nm
barrier attenuation factor: 4.4e-09
```
